# Ammonia Radical Kinetics: Element Conservation, Detailed Balance and Long-Time Limits: verification in Python

```python
# RESULT UNDER TEST: a closed isothermal ammonia gas with a complete reaction
# network and detailed-balance reverse rates reaches the equilibrium fixed by
# its N and H totals; a flow reactor generally does not. Element conservation
# detects unbalanced reactions, but not time error or wrong reverse rates.
# c: concentrations (mol/m3); S: net stoichiometry; A: atoms per species;
# q: partition function per volume (mol/m3), including binding energy;
# kf, kr: forward and reverse rate constants; tau: residence time (s).
# Molecular and kinetic inputs are rough typical values, not evaluated data.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp

names = ["H", "N", "NH", "NH2", "N2H2", "NH3", "N2", "H2"]
pos = {name: i for i, name in enumerate(names)}
ns = len(names)
A = np.array([[0, 1, 1, 1, 2, 1, 2, 0],
              [1, 0, 1, 2, 2, 3, 0, 2]], float)
T = 1400.0
pressure_torr = 760.0
R = const.R
kB = const.k
c0 = pressure_torr * const.torr / (R * T)
molar_mass = np.array([14.007, 1.008]) @ A * 1e-3

# binding energy (eV), electronic degeneracy, symmetry number,
# rotational constants (1/cm), vibrational wavenumbers (1/cm)
molecules = {
    "H": (0.0, 2, 1, [], []),
    "N": (0.0, 4, 1, [], []),
    "NH": (3.4, 3, 1, [16.0], [3100]),
    "NH2": (7.4, 2, 2, [24.0, 13.0, 8.0], [3200, 1500, 3300]),
    "N2H2": (12.1, 1, 2, [10.0, 1.3, 1.1],
             [3100, 3100, 1600, 1500, 1300, 1300]),
    "NH3": (12.0, 1, 3, [10.0, 10.0, 6.0],
            [3300, 950, 3400, 3400, 1600, 1600]),
    "N2": (9.8, 1, 2, [2.0], [2300]),
    "H2": (4.5, 1, 2, [60.0], [4200])}
cm_to_K = const.h * const.c * 100 / kB


def log_q(temp):
    out = []
    for name, mass in zip(names, molar_mass / const.N_A):
        bind, g, sym, rot, vib = molecules[name]
        value = 1.5 * np.log(2 * np.pi * mass * kB * temp / const.h**2)
        value += np.log(g / sym / const.N_A) + bind * const.e / (kB * temp)
        if len(rot) == 1:
            value += np.log(temp / (cm_to_K * rot[0]))
        if len(rot) == 3:
            value += 0.5 * np.log(np.pi * temp**3
                                  / np.prod(cm_to_K * np.array(rot)))
        for wave in vib:
            value -= np.log1p(-np.exp(-cm_to_K * wave / temp))
        out.append(value)
    return np.array(out)


# reactants, products, prefactor (m3/mol/s or m6/mol2/s), activation temp (K)
reactions = [
    ("NH3 M", "NH2 H M", 2e10, 47000),
    ("NH3 H", "NH2 H2", 1e8, 7300),
    ("NH2 H", "NH H2", 4e7, 1800),
    ("NH H", "N H2", 3e7, 0),
    ("NH N", "N2 H", 3e7, 0),
    ("NH2 N", "N2 H H", 7e7, 0),
    ("NH NH", "N2 H H", 3e7, 0),
    ("NH2 NH2", "NH3 NH", 5e7, 5000),
    ("NH2 NH", "NH3 N", 1e7, 1000),
    ("H H M", "H2 M", 1e3, 0),
    ("N N M", "N2 M", 3e2, 0),
    ("NH2 NH2", "N2H2 H2", 5e5, 0),
    ("NH2 NH", "N2H2 H", 5e7, 0),
    ("N2H2 M", "N2 H H M", 5e10, 25000),
    ("N2H2 H", "N2 H H2", 5e7, 500)]
nr = len(reactions)
S = np.zeros((ns, nr))
index = np.full((2 * nr, 4), ns + 1)
for j, (left, right, _, _) in enumerate(reactions):
    for row, side, sign in ((j, left, -1), (j + nr, right, 1)):
        for slot, name in enumerate(side.split()):
            index[row, slot] = ns if name == "M" else pos[name]
            if name != "M":
                S[pos[name], j] += sign
# Derivatives of each rate factor; the total concentration depends on all c.
factor_gradient = np.vstack([np.eye(ns), np.ones(ns), np.zeros(ns)])
hot = factor_gradient[index].transpose(1, 0, 2).copy()
lnq = log_q(T)
kf = np.array([r[2] * np.exp(-r[3] / T) for r in reactions])
kr = kf / np.exp(S.T @ lnq)
full = (S, np.r_[kf, kr])
cin = np.zeros(ns)
cin[pos["NH3"]] = c0
b0 = A @ cin


def rates(c, constants):
    factors = np.r_[c, c.sum(), 1.0][index]
    return constants * factors.prod(axis=1)


def source(c, network, tau=None):
    stoich, constants = network
    r = rates(c, constants)
    value = stoich @ (r[:nr] - r[nr:])
    return value if tau is None else value + (cin - c) / tau


def jacobian(c, network, tau=None):
    stoich, constants = network
    g = np.r_[c, c.sum(), 1.0][index].T
    first, last = g[0] * g[1], g[2] * g[3]
    partial = np.array([g[1] * last, g[0] * last,
                        first * g[3], first * g[2]]) * constants
    dr = (partial[:, :, None] * hot).sum(axis=0)
    value = stoich @ (dr[:nr] - dr[nr:])
    return value if tau is None else value - np.eye(ns) / tau


def integrate(c, end, network=full, rtol=1e-4, tau=None):
    gamma = 1 + 1 / np.sqrt(2)
    time, h = 0.0, min(1e-10, end / 10)
    times, states = [time], [c.copy()]
    for attempt in range(100000):
        h = min(h, end - time)
        matrix = np.eye(ns) - gamma * h * jacobian(c, network, tau)
        k1 = np.linalg.solve(matrix, source(c, network, tau))
        k2 = np.linalg.solve(matrix,
                             source(c + h * k1, network, tau) - 2 * k1)
        new = c + h * (1.5 * k1 + 0.5 * k2)
        scale = 1e-15 + rtol * np.maximum(abs(c), abs(new))
        error = np.max(abs(0.5 * h * (k1 + k2)) / scale)
        if np.isfinite(error) and error <= 1:
            last_step = h >= end - time
            time, c = time + h, new
            times.append(time)
            states.append(c.copy())
            if last_step:
                return np.array(times), np.array(states)
        if np.isfinite(error):
            h *= np.clip(0.9 / np.sqrt(error + 1e-20), 0.2, 3)
        else:
            h *= 0.2
    raise AssertionError("integration did not finish")


def equilibrium(logs, mask=None):
    use = np.ones(ns, bool) if mask is None else mask
    if mask is None:
        pair, guess = ["N2", "H2"], b0 / 2
    else:
        pair, guess = ["NH3", "H2"], np.array([c0, 1e-3 * c0])
    ids = [pos[name] for name in pair]
    lam = np.linalg.solve(A[:, ids].T, np.log(guess) - logs[ids])
    for _ in range(300):
        c = np.where(use, np.exp(logs + A.T @ lam), 0)
        step = np.linalg.solve((A * c) @ A.T, b0 - A @ c)
        largest = np.max(abs(A.T @ step)[use])
        lam += step / max(1, largest)
        if largest < 1e-11:
            break
    c = np.where(use, np.exp(logs + A.T @ lam), 0)
    assert np.max(abs(A @ c / b0 - 1)) < 1e-10
    return c


def drift(c):
    return np.max(abs(A @ c / b0 - 1))


# Network structure and the free-energy law at an arbitrary positive state.
assert np.all(A @ S == 0)
rank = np.linalg.matrix_rank(S)
assert rank == ns - 2
rng = np.random.default_rng(4)
trial = rng.uniform(0.1, 1, ns)
velocity = source(trial, full)


def free_energy(c):
    return R * T * np.sum(c * (np.log(c) - lnq - 1))


dt = 1e-6 / np.max(abs(velocity))
numeric = (free_energy(trial + dt * velocity)
           - free_energy(trial - dt * velocity)) / (2 * dt)
r = rates(trial, full[1])
formula = -R * T * np.sum((r[:nr] - r[nr:]) * np.log(r[:nr] / r[nr:]))
assert formula < 0 and abs(numeric / formula - 1) < 1e-5

# Equilibrium spectrum: extra digits resolve its very small slow rate.
eq = equilibrium(lnq)
flux = rates(eq, full[1])[:nr]
mp.mp.dps = 50
sym = mp.matrix(ns, ns)
for i in range(ns):
    for j in range(ns):
        total = mp.fsum(mp.mpf(float(flux[m])) * int(S[i, m])
                        * int(S[j, m]) for m in range(nr))
        sym[i, j] = total / mp.sqrt(mp.mpf(float(eq[i]))
                                    * mp.mpf(float(eq[j])))
eigen = sorted(float(x) for x in mp.eigsy(sym, eigvals_only=True))
slow, fast = eigen[2], eigen[-1]
assert max(abs(eigen[0]), abs(eigen[1])) < 1e-12 * slow

# Closed reactor, compared with an independent stiff solver and equilibrium.
t_short, y_short = integrate(cin, 10)
reference = solve_ivp(lambda t, c: source(c, full), (0, 10), cin,
                      method="Radau", jac=lambda t, c: jacobian(c, full),
                      rtol=1e-8, atol=1e-15)
assert reference.success
ref = reference.y[:, -1]
solver_error = np.max(abs(y_short[-1] / ref - 1))
assert solver_error < 3e-3
t_end = 40 / slow
t_long, y_long = integrate(y_short[-1], t_end)
closed = y_long[-1]
closed_error = np.max(abs(closed / eq - 1))
assert closed_error < 1e-3
times = np.r_[t_short, 10 + t_long[1:]]
states = np.vstack([y_short, y_long[1:]])
closed_drift = max(drift(c) for c in states)
assert closed_drift < 1e-7
positive = np.maximum(states, 1e-100)
distance = np.sum(positive * np.log(positive / eq) - positive + eq, axis=1)
assert np.max(np.diff(distance)) < 1e-6 * distance[0]

# The slow eigenvalue must agree with relaxation of a small perturbation.
near = eq.copy()
delta = 0.01 * eq[pos["NH3"]]
near[pos["NH3"]] += delta
near[pos["N2"]] -= delta / 2
near[pos["H2"]] -= 1.5 * delta
near = integrate(near, 0.5 / slow, rtol=1e-6)[1][-1]
later = integrate(near, 1 / slow, rtol=1e-6)[1][-1]
measured_slow = slow * np.log((near - eq)[pos["NH3"]]
                              / (later - eq)[pos["NH3"]])
assert abs(measured_slow / slow - 1) < 0.03

# What the element diagnostic misses, and what it detects.
loose = integrate(cin, 10, rtol=0.05)[1][-1]
loose_error = np.max(abs(loose / ref - 1))
loose_drift = drift(loose)
assert loose_error > 1e-4 and loose_drift < 1e-10
bad_S = S.copy()
bad_S[pos["H2"], 1] = 0
bad_drift = drift(integrate(cin, 10, (bad_S, full[1]), 1e-3)[1][-1])
assert bad_drift > 1e-4
bad_k = full[1].copy()
bad_k[nr + 1] *= 10
wrong = integrate(cin, 5 * t_end, (S, bad_k), 1e-3)[1][-1]
wrong_again = integrate(wrong, 5 * t_end, (S, bad_k), 1e-3)[1][-1]
wrong_factor = wrong_again[pos["NH3"]] / eq[pos["NH3"]]
assert abs(wrong_again[pos["NH3"]] / wrong[pos["NH3"]] - 1) < 1e-3
assert wrong_factor > 2 and drift(wrong_again) < 1e-6

# Removing N-N bond formation produces a different constrained limit.
keep = np.array([not np.any(S[[pos["N2"], pos["N2H2"]], j])
                 for j in range(nr)])
mask = np.array([name not in ("N2", "N2H2") for name in names])
limited_eq = equilibrium(lnq, mask)
limited_net = (S, full[1] * np.r_[keep, keep])
limited = integrate(cin, 1e5, limited_net, 1e-3)[1][-1]
assert np.max(abs(limited[mask] / limited_eq[mask] - 1)) < 0.01
limited_invariants = ns - np.linalg.matrix_rank(S[:, keep])
assert limited_invariants > 2


def steady(tau, start=cin, network=full):
    c = integrate(start, 1e3 * tau, network, 1e-3, tau)[1][-1]
    assert np.max(abs(source(c, network, tau))) * tau / c0 < 1e-4
    assert drift(c) < 1e-4
    return c


# Flow reactor: element washout, finite residence and the long-tau limit.
tau = 10.0
purge = np.zeros(ns)
purge[pos["N2"]] = c0
washed = integrate(purge, tau, tau=tau)[1][-1]
expected_b = b0 + (A @ purge - b0) * np.exp(-1)
washout_error = np.max(abs(A @ washed / expected_b - 1))
assert washout_error < 1e-3
flow = steady(tau)
sweep = [(tau, flow)]
for residence in (1e3, 1e5, 1e7):
    sweep.append((residence, steady(residence, sweep[-1][1])))
limit_tau = 30 * c0 / (slow * eq[pos["NH3"]])
limit_flow = steady(limit_tau, sweep[-1][1])
excess = limit_flow[pos["NH3"]] / eq[pos["NH3"]] - 1
predicted_excess = c0 / (slow * limit_tau * eq[pos["NH3"]])
assert abs(excess / predicted_excess - 1) < 0.2
conversion = 1 - flow[pos["NH3"]] / c0

# Neglected effects and sensitivity to the rough inputs.
changed = []
for reaction, multiplier in ((0, 3), (11, 10)):
    constants = full[1].copy()
    constants[[reaction, reaction + nr]] *= multiplier
    result = steady(tau, network=(S, constants))
    changed.append(1 - result[pos["NH3"]] / c0)
shifted = lnq.copy()
shifted[pos["NH3"]] += 0.1 * const.e / (kB * T)
energy_factor = equilibrium(shifted)[pos["NH3"]] / eq[pos["NH3"]]


def enthalpy(temp):
    slope = (log_q(temp + 0.1) - log_q(temp - 0.1)) / 0.2
    return R * temp**2 * slope + R * temp


heat_capacity = (enthalpy(T + 2) - enthalpy(T - 2)) / 4
cooling = (flow - cin) @ enthalpy(T) / (flow @ heat_capacity)
rate_change = np.exp(-reactions[0][3] * (1 / (T - cooling) - 1 / T))
radius, diameter = 0.05, 0.3e-9
speed = np.sqrt(8 * R * T / (np.pi * molar_mass[pos["NH3"]]))
loss = (c0 - flow[pos["NH3"]]) / (tau * flow[pos["NH3"]])
wall_probability = 4 * loss / (speed * 2 / radius)
m1, m2 = molar_mass[[pos["NH2"], pos["NH3"]]] / const.N_A
reduced = m1 * m2 / (m1 + m2)
diffusion = (3 / (8 * flow.sum() * const.N_A * diameter**2)
             * np.sqrt(kB * T / (2 * np.pi * reduced)))
diffusion_time = radius**2 / (2.404825557695773**2 * diffusion)
radicals = flow[:4].sum()
radical_time = radicals / (2 * rates(flow, full[1])[0])
J = np.arange(60)
theta = cm_to_K * molecules["H2"][3][0]
rot_sum = np.sum(np.where(J % 2, 3, 1) * (2 * J + 1)
                 * np.exp(-J * (J + 1) * theta / T)) / 4
rot_ratio = rot_sum / (T / (2 * theta))
assert abs(rot_ratio - 1) < 0.05

print(f"Temperature: {T:.0f} K; initial pressure: {pressure_torr:.0f} Torr")
print(f"Initial NH3 concentration: {c0:.5f} mol/m3")
print(f"Species {ns}, reactions {nr}, stoichiometric rank {rank}")
print("Mole fractions: species, flow at 10 s, closed limit, equilibrium")
for i, name in enumerate(names):
    print(f"  {name:5s} {flow[i]/flow.sum():.4e} "
          f"{closed[i]/closed.sum():.4e} {eq[i]/eq.sum():.4e}")
print(f"Flow conversion of NH3: {100*conversion:.4f} percent")
print(f"Flow pressure: {flow.sum()*R*T/const.torr:.2f} Torr")
print(f"Closed final pressure: {closed.sum()*R*T/const.torr:.2f} Torr")
print(f"Slow rate, eigenvalue: {slow:.4e} 1/s")
print(f"Slow rate, relaxation: {measured_slow:.4e} 1/s")
print(f"Slow relaxation time: {1/slow/86400:.2f} days")
print(f"Fastest rate: {fast:.4e} 1/s; stiffness ratio: {fast/slow:.3e}")
print(f"Closed integration time: {t_end:.3e} s; steps: {len(times)-1}")
for sample in (10, 1e3, 1e5, 1e7):
    amount = np.interp(sample, times, states[:, pos["NH3"]])
    print(f"Closed NH3 left at {sample:.0e} s: {amount/c0:.4e} of initial")
print(f"Maximum relative element drift: {closed_drift:.2e}")
print(f"Largest closed/equilibrium relative error: {closed_error:.2e}")
print(f"Largest difference from Radau at 10 s: {solver_error:.2e}")
print(f"Loose run: error {loose_error:.2e}, element drift {loose_drift:.2e}")
print(f"Missing H2 product: element drift {bad_drift:.3e}")
print(f"Wrong reverse rate: NH3/equilibrium {wrong_factor:.4f}")
print(f"Wrong reverse rate: element drift {drift(wrong_again):.2e}")
print(f"No N-N formation: invariants {limited_invariants}")
print(f"No N-N formation: NH3 fraction {limited[5]/limited.sum():.6f}")
print(f"Flow washout relative element error: {washout_error:.2e}")
for residence, c in sweep:
    print(f"Flow tau {residence:.0e} s: NH3 fraction {c[5]/c.sum():.4e}")
print(f"Long-tau test: tau {limit_tau:.3e} s")
print(f"NH3 excess: actual {excess:.5f}, predicted {predicted_excess:.5f}")
print(f"Conversion, initiation rate x3: {100*changed[0]:.4f} percent")
print(f"Conversion, NH2 pairing rate x10: {100*changed[1]:.4f} percent")
print(f"NH3 equilibrium factor for +0.1 eV binding: {energy_factor:.4f}")
print(f"Adiabatic cooling at isothermal conversion: {cooling:.3f} K")
print(f"Initiation-rate factor for this cooling: {rate_change:.4f}")
print(f"Tube radius: {radius*1e3:.0f} mm; diameter: {diameter*1e9:.1f} nm")
print(f"Wall reaction probability matching gas loss: {wall_probability:.3e}")
print(f"NH2 diffusion coefficient: {diffusion:.3e} m2/s")
print(f"Radical diffusion time to wall: {diffusion_time:.4f} s")
print(f"Radical pool/forward initiation time: {radical_time:.4e} s")
print(f"H2 rotational sum/classical value: {rot_ratio:.5f}")
print("OK")
```

It prints:

```
Temperature: 1400 K; initial pressure: 760 Torr
Initial NH3 concentration: 8.70471 mol/m3
Species 8, reactions 15, stoichiometric rank 6
Mole fractions: species, flow at 10 s, closed limit, equilibrium
  H     1.1373e-06 2.7840e-06 2.7840e-06
  N     3.5453e-10 1.1685e-15 1.1685e-15
  NH    2.2441e-08 1.5687e-13 1.5687e-13
  NH2   2.7786e-05 4.9169e-10 4.9169e-10
  N2H2  4.5329e-07 9.4821e-15 9.4821e-15
  NH3   8.4237e-01 3.8574e-05 3.8574e-05
  N2    3.9397e-02 2.4999e-01 2.4999e-01
  H2    1.1820e-01 7.4997e-01 7.4997e-01
Flow conversion of NH3: 8.5566 percent
Flow pressure: 825.02 Torr
Closed final pressure: 1519.94 Torr
Slow rate, eigenvalue: 2.2229e-07 1/s
Slow rate, relaxation: 2.2266e-07 1/s
Slow relaxation time: 52.07 days
Fastest rate: 2.0711e+06 1/s; stiffness ratio: 9.317e+12
Closed integration time: 1.799e+08 s; steps: 5472
Closed NH3 left at 1e+01 s: 8.8193e-01 of initial
Closed NH3 left at 1e+03 s: 2.7520e-01 of initial
Closed NH3 left at 1e+05 s: 6.6782e-03 of initial
Closed NH3 left at 1e+07 s: 9.5870e-05 of initial
Maximum relative element drift: 7.55e-15
Largest closed/equilibrium relative error: 1.43e-08
Largest difference from Radau at 10 s: 3.66e-05
Loose run: error 1.18e-02, element drift 1.33e-15
Missing H2 product: element drift 1.273e-01
Wrong reverse rate: NH3/equilibrium 9.9240
Wrong reverse rate: element drift 3.51e-13
No N-N formation: invariants 4
No N-N formation: NH3 fraction 0.998798
Flow washout relative element error: 2.72e-05
Flow tau 1e+01 s: NH3 fraction 8.4237e-01
Flow tau 1e+03 s: NH3 fraction 3.0095e-01
Flow tau 1e+05 s: NH3 fraction 4.0086e-02
Flow tau 1e+07 s: NH3 fraction 4.1495e-03
Long-tau test: tau 1.749e+12 s
NH3 excess: actual 0.03279, predicted 0.03333
Conversion, initiation rate x3: 9.9536 percent
Conversion, NH2 pairing rate x10: 16.3314 percent
NH3 equilibrium factor for +0.1 eV binding: 2.2903
Adiabatic cooling at isothermal conversion: 68.238 K
Initiation-rate factor for this cooling: 0.1790
Tube radius: 50 mm; diameter: 0.3 nm
Wall reaction probability matching gas loss: 7.093e-07
NH2 diffusion coefficient: 3.469e-04 m2/s
Radical diffusion time to wall: 1.2463 s
Radical pool/forward initiation time: 3.4555e-02 s
H2 rotational sum/classical value: 1.02081
OK
```
